\section*{Apparent activation energy of oxide growth at fixed thickness, part 1}

(Sections cited here and not found follow in the second part.)

\section{From the oxidant flux to the apparent energy}

\textbf{Q.} Suppose I measure how fast an oxide grows at several temperatures and plot the logarithm of the rate against inverse temperature. I get a slope, and I can call it an activation energy. But growth needs two things: the oxidant must cross the oxide, and then it must react. Why should one slope mean anything?

\textbf{A.} It means something once we say what is held fixed. Let $x$ be the oxide thickness, $R=dx/dt$ the growth rate, and $\beta=1/(k_BT)$. I define the apparent energy at fixed thickness and fixed oxidant pressure by
\begin{equation}
E_{\rm app}=-\left(\frac{\partial\ln R}{\partial\beta}\right)_{x}.
\label{eq:def}
\end{equation}
For a single activated process, $R\propto e^{-\beta E}$, this returns $E$. For two processes we must first find how $R$ depends on both.

\textbf{Q.} Fixed thickness seems artificial. An oxide thickens while I watch it.

\textbf{A.} You can record thickness against time in a separate run at each temperature, and read the slope of each curve where it passes the same $x$. The samples reach that thickness at different times, which does no harm if the rate depends on the present thickness and temperature alone. That is a property of the model below, and it rests on an approximation that we should examine.

\textbf{Q.} Then give me the model.

\textbf{A.} Take a flat oxide of uniform diffusivity $D$. One oxidant species dissolves at the outer surface, diffuses inward and reacts at the inner interface. The concentration just inside the outer surface is $C^*$, proportional to the gas pressure; at the reacting interface it is $C_i$. For now the gas supplies the surface without loss.

If the profile is steady, the flux is the same at every depth. The concentration then falls linearly, and the inward flux is
\begin{equation}
F=D\,\frac{C^*-C_i}{x}.
\label{eq:diff}
\end{equation}
It is positive because $C^*>C_i$. A first-order reaction consumes oxidant at the rate
\begin{equation}
F=kC_i ,
\label{eq:react}
\end{equation}
where $k$ has the unit of a velocity. From \eqref{eq:react}, $C_i=F/k$, and from \eqref{eq:diff}, $C^*-C_i=Fx/D$. Adding the two removes $C_i$:
\begin{equation}
C^*=F\left(\frac1k+\frac xD\right),
\qquad
F=\frac{C^*}{1/k+x/D}.
\label{eq:flux}
\end{equation}

\textbf{Q.} That is a flux of molecules. I measure nanometres per hour.

\textbf{A.} Let $N$ be the number of oxidant molecules consumed in making unit volume of oxide, taken as independent of temperature. Then $F=NR$. With the dissolved fraction $s=C^*/N$, division of \eqref{eq:flux} by $N$ gives
\begin{equation}
R=\frac{s}{1/k+x/D}
\quad\Longrightarrow\quad
\frac1R=\frac1{ks}+\frac{x}{Ds}.
\end{equation}
Now define
\begin{equation}
L=ks,\qquad B=2Ds,\qquad A=\frac BL .
\label{eq:LB}
\end{equation}
Since $1/(Ds)=2/B$,
\begin{equation}
\frac1R=\frac1L+\frac{2x}{B}.
\label{eq:series}
\end{equation}

\textbf{Q.} Where does the factor of two come from? You could have defined $B$ without it.

\textbf{A.} It makes $B$ the coefficient in the law for thickness. Integrating $dt=dx/R$ from bare silicon at constant temperature gives
\begin{equation}
t=\int_0^x\left(\frac1L+\frac{2x'}{B}\right)dx'
=\frac xL+\frac{x^2}{B}.
\label{eq:time}
\end{equation}
A thin oxide follows $x\simeq Lt$, and a thick one $x^2\simeq Bt$. Hence $L$ is the linear constant and $B$ the parabolic constant. The two must not be put into the rate law symmetrically: differentiating $x^2$ puts a 2 in front of the diffusion term.

\textbf{Q.} You now have a sum of reciprocals. Do you call these terms resistances?

\textbf{A.} Yes, with the unit of time per length. The same oxidant passes through both steps, so they act in series. The interface resistance is $1/L$ and the diffusion resistance is $2x/B$. Their shares of the total are
\begin{align}
w_L&=\frac{1/L}{1/L+2x/B}=\frac{A}{A+2x},\\
w_B&=\frac{2x/B}{1/L+2x/B}=\frac{2x}{A+2x}.
\label{eq:weights}
\end{align}
The second forms follow on multiplying numerator and denominator by $B$. The shares add to one. Moreover, $R=kC_i/N=L\,C_i/C^*$, while \eqref{eq:series} gives $R/L=w_L$. Therefore
\begin{equation}
\frac{C_i}{C^*}=w_L .
\label{eq:ci}
\end{equation}
The interface share is also the fraction of the surface concentration that survives to the interface. Here the concentration is that of the mobile oxidant. In oxide grown in steam, much of the dissolved water is held as hydroxyl groups, and the total water content need not fall by the same fraction.

\textbf{Q.} Now the energy. I would guess an average of two energies, but guesses about averages are cheap. Which energies, and which weights?

\textbf{A.} Define the local energies of the two measured constants,
\begin{equation}
E_L=-\frac{d\ln L}{d\beta},\qquad
E_B=-\frac{d\ln B}{d\beta}.
\label{eq:local}
\end{equation}
Since $d(1/L)/d\beta=-(1/L)\,d\ln L/d\beta$, we have
\begin{equation}
\frac{d}{d\beta}\frac1L=\frac{E_L}{L},\qquad
\frac{d}{d\beta}\frac1B=\frac{E_B}{B}.
\end{equation}
The signs are positive because a resistance rises on cooling when its energy is positive. Differentiate \eqref{eq:series} with $x$ fixed:
\begin{equation}
\left(\frac{\partial(1/R)}{\partial\beta}\right)_x
=\frac{E_L}{L}+\frac{2x}{B}E_B .
\end{equation}
The left side equals $-(1/R)(\partial\ln R/\partial\beta)_x=E_{\rm app}/R$. Multiplying by $R$, which is the reciprocal of the total resistance, gives
\begin{equation}
\boxed{E_{\rm app}=w_LE_L+w_BE_B .}
\label{eq:main}
\end{equation}

\textbf{Q.} Why resistances and not rates? The faster process surely contributes more to the growth.

\textbf{A.} The steps are not alternatives that add their growth. Every molecule must pass both. Reducing a small resistance by ten per cent hardly changes the total; reducing a large one by ten per cent changes it nearly in full. The weight of each step is therefore the sensitivity of the rate to that step. Two parallel routes would add rates, and the weights would be the shares of the rate.

\textbf{Q.} Did you assume that $L$ and $B$ follow Arrhenius laws?

\textbf{A.} No. Equation \eqref{eq:main} uses the local derivatives at one temperature. If $E_L$ and $E_B$ vary with temperature, insert their values there. Constant energies will be needed later, when I describe how $E_{\rm app}$ itself changes.

\textbf{Q.} Can I read $E_L$ as the barrier of the reaction and $E_B$ as the barrier of diffusion?

\textbf{A.} Not in general. Both constants contain the dissolved fraction $s$. Let $E_k$, $E_D$ and $E_s$ be minus the $\beta$-derivatives of $\ln k$, $\ln D$ and $\ln s$. Taking logarithms in \eqref{eq:LB} and differentiating gives
\begin{equation}
E_L=E_k+E_s,\qquad E_B=E_D+E_s .
\end{equation}
Because $w_L+w_B=1$,
\begin{equation}
E_{\rm app}=w_LE_k+w_BE_D+E_s .
\label{eq:bare}
\end{equation}
The solution energy enters with full weight at every thickness. A negative $E_s$ means that less oxidant dissolves as the sample is heated at fixed pressure.

\textbf{Q.} Put in numbers.

\textbf{A.} Consider steam oxidation of lightly doped (100) silicon at 760~Torr and 1273~K. I take rough typical values: $B=3.0\times10^5~\mathrm{nm^2/h}$, $L=750$~nm/h, $E_B=0.8$~eV and $E_L=2.0$~eV. Then $A=B/L=400$~nm. At $x=300$~nm,
\begin{align}
\frac1L&=\frac1{750}=0.001333~\mathrm{h/nm},\\
\frac{2x}{B}&=\frac{600}{3.0\times10^5}=0.002000~\mathrm{h/nm}.
\end{align}
The total is $0.003333$~h/nm, so $R=300$~nm/h. The weights are $w_L=400/1000=0.40$ and $w_B=0.60$, and
\begin{equation}
E_{\rm app}=0.40(2.0)+0.60(0.8)=1.28~\mathrm{eV}.
\end{equation}

To see what the bare energies would do, take a trial value $E_s=-0.2$~eV. Then $E_k=2.2$~eV and $E_D=1.0$~eV. Their weighted average is $0.40(2.2)+0.60(1.0)=1.48$~eV. Adding $E_s$ restores 1.28~eV, as \eqref{eq:bare} requires.

\textbf{Q.} I return to the steady profile. The oxide is getting thicker, so the profile cannot be steady.

\textbf{A.} Correct. It is quasi-steady, and the error can be calculated to first order in $s$. Measure depth $X$ from the outer surface in the frame of the oxide. New oxide forms at $X=x(t)$. By \eqref{eq:ci}, the lowest-order profile is
\begin{equation}
\frac{C}{C^*}=1-w_B\frac Xx=1-\frac{2X}{A+2x}.
\end{equation}
At a fixed depth this rises as the oxide grows:
\begin{equation}
\frac{\partial C}{\partial t}
=C^*R\,\frac{4X}{(A+2x)^2}
=C^*R\,w_B^2\frac{X}{x^2}.
\end{equation}
Some oxidant must therefore stay behind in the oxide. Let $J(X)$ be the inward flux. Conservation, $\partial J/\partial X=-\partial C/\partial t$, integrated from $X$ to $x$, gives
\begin{equation}
J(X)=J(x)+\frac{C^*Rw_B^2}{2}\left(1-\frac{X^2}{x^2}\right).
\end{equation}
Since $J=-D\,\partial C/\partial X$, integrating $J$ over the oxide gives $D(C^*-C_i)$. The average of $1-X^2/x^2$ is $2/3$, so
\begin{equation}
\frac{D(C^*-C_i)}{x}=J(x)+\frac{C^*Rw_B^2}{3}.
\label{eq:avJ}
\end{equation}

\textbf{Q.} And $J(x)$ is just $NR$?

\textbf{A.} Not quite. Oxide just formed also contains dissolved oxidant at concentration $C_i$, so
\begin{equation}
J(x)=NR+C_iR\simeq NR(1+sw_L).
\end{equation}
Insert this in \eqref{eq:avJ}, with $C^*=sN$:
\begin{equation}
\frac{D(C^*-C_i)}x=NR(1+\epsilon),\quad
\epsilon=s\left(w_L+\frac{w_B^2}{3}\right).
\end{equation}
The reaction still gives $C_i=NR/k$. Solving for $C^*$ and dividing by $C^*$ yields
\begin{equation}
1=R\left[\frac1L+\frac{2x}{B}(1+\epsilon)\right].
\end{equation}
The total resistance has grown by the fraction $w_B\epsilon$, so to first order
\begin{equation}
\frac{\delta R}{R}=-w_Bs\left(w_L+\frac{w_B^2}{3}\right).
\label{eq:storage}
\end{equation}
With a rough $s=7\times10^{-4}$, this is $-0.60(7\times10^{-4})(0.40+0.12)=-2.2\times10^{-4}$, or $-0.022\%$ of the quasi-steady rate. This counts all the dissolved water as mobile. If the stored water instead follows the square root of the mobile concentration, with the same total at the surface, the estimate becomes $-0.030\%$, which is still negligible.

\textbf{Q.} You used the approximate profile to judge the approximation.

\textbf{A.} A numerical solution of the transient diffusion equation does not. It used the moving interface, the reaction and the stored oxidant, starting from a saturated oxide one third as thick. At 300~nm it gave a rate error of $-0.022\%$. With $s$ made 100 times larger and $B$ and $L$ held fixed, the error was $-2.1\%$, close to the proportional growth in \eqref{eq:storage}.

The same solution gives the energy by differencing the rate in $\beta$ at fixed thickness. At 1273~K the results were:
\begin{center}
\begin{tabular}{cccc}
$x$ (nm) & $w_L$ & Eq.~\eqref{eq:main} (eV) & transient (eV)\\
30 & 0.870 & 1.8435 & 1.8434\\
100 & 0.667 & 1.6000 & 1.5999\\
200 & 0.500 & 1.4000 & 1.4000\\
300 & 0.400 & 1.2800 & 1.2800\\
1000 & 0.167 & 1.0000 & 1.0001
\end{tabular}
\end{center}
The extra digits serve the comparison; the rough input energies do not justify them physically. The last digit of the transient column is also not fully converged: the step of $0.05~\mathrm{eV^{-1}}$ in $\beta$ contributes up to $7\times10^{-5}$~eV by itself. With a step ten times smaller the 1000~nm entry becomes 1.00004~eV, and the stored oxidant shifts the energy by no more than $6\times10^{-5}$~eV at any of these thicknesses. The transient calculation included the trial $E_s$, with $k$ and $D$ chosen so that $L$ and $B$ kept their given energies. It returned 1.28~eV at 300~nm, not the bare average of 1.48~eV. This checks the bookkeeping in \eqref{eq:bare}; it is no evidence for the trial value of $E_s$, which cancels once $E_L$ and $E_B$ are fixed.

\textbf{Q.} So the number slides from one energy to the other as the oxide thickens.

\textbf{A.} Yes. For $x\ll A/2$, diffusion costs little and $E_{\rm app}\to E_L$. For $x\gg A/2$, it dominates and $E_{\rm app}\to E_B$. At $x=A/2=200$~nm the resistances are equal, and the apparent energy is the plain mean, 1.4~eV. No new barrier has appeared at that thickness. The slope reports how two resistances share the control of one flux.

At fixed thickness and oxidant pressure, the apparent energy is the average of $E_L$ and $E_B$, weighted by the interface and diffusion shares of the total resistance, and in the example the error of the quasi-steady profile is negligible. It remains to find how this energy changes with temperature, what other experimental protocols measure, and how far the model applies to real oxides.
